# Flexural waves of a free thin plate from the Rayleigh-Lamb equation: test program

```python
"""Flexural wave of a free isotropic elastic plate.

Result under test, for q*d << 1:
    omega = q^2 d c_t sqrt((1-r)/3) * [1 - (27-20 r)(q d)^2/120 + ...]
q: wavenumber, d: full thickness, c_t and c_l: transverse and longitudinal
bulk speeds, r = (c_t/c_l)^2, omega: angular frequency.
Scaled variables: X = (q d/2)^2, Omega = (omega d/(2 c_t))^2.
Stiffness in GPa and density in g/cm3 give speeds in km/s.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.optimize import brentq
from scipy.linalg import eigh
from scipy.spatial.transform import Rotation
from scipy.constants import hbar, k as k_boltzmann

mp.mp.dps = 40


def tanh_ratio(y):
    """tanh(sqrt(y))/sqrt(y), real for either sign of y."""
    if y == 0:
        return mp.mpf(1)
    root = mp.sqrt(y)
    return mp.re(mp.tanh(root) / root)


def lamb_function(Omega, X, r):
    """Antisymmetric Rayleigh-Lamb function with the root Omega=0 removed."""
    Omega, X, r = mp.mpf(Omega), mp.mpf(X), mp.mpf(r)
    value = (4 * X * (X - Omega) * tanh_ratio(X - Omega)
             - (2 * X - Omega)**2 * tanh_ratio(X - r * Omega))
    return float(value / Omega)


def simple_law(qd, r):
    """omega*d/c_t from the long-wavelength formula."""
    return qd**2 * np.sqrt((1 - r) / 3)


def lamb_root(qd, r):
    """omega*d/c_t from the full Rayleigh-Lamb equation."""
    X = (qd / 2)**2
    guess = (simple_law(qd, r) / 2)**2
    Omega = brentq(lamb_function, 1e-3 * guess, min(1.0001 * guess, X),
                   args=(X, r), xtol=1e-22, rtol=1e-13)
    return 2 * np.sqrt(Omega)


def plate_modes(qd, c11, c13, c33, c55, degree=10):
    """omega*d*sqrt(density) by diagonalizing the elastic energy.

    u_x = i U(z) e^{iqx} with U odd, u_z = W(z) e^{iqx} with W even, d = 1.
    The free faces are natural boundary conditions of the energy.
    """
    nodes, weights = leggauss(24)
    weights = weights / 2

    def basis(orders):
        f = [np.sqrt(2 * n + 1) * Legendre.basis(n)(nodes) for n in orders]
        g = [2 * np.sqrt(2 * n + 1) * Legendre.basis(n).deriv()(nodes)
             for n in orders]
        return np.array(f), np.array(g)

    U, dU = basis(range(1, degree + 1, 2))
    W, dW = basis(range(0, degree + 1, 2))

    def overlap(a, b):
        return (a * weights) @ b.T

    k_uu = c11 * qd**2 * overlap(U, U) + c55 * overlap(dU, dU)
    k_uw = -c13 * qd * overlap(U, dW) + c55 * qd * overlap(dU, W)
    k_ww = c33 * overlap(dW, dW) + c55 * qd**2 * overlap(W, W)
    stiffness = np.block([[k_uu, k_uw], [k_uw.T, k_ww]])
    return np.sqrt(eigh(stiffness, eigvals_only=True))


# Symbolic expansion of the Rayleigh-Lamb function along the claimed branch
x, Xs, Om, rs = sp.symbols('x X Omega r', positive=True)
tanh_series = sp.series(sp.tanh(x) / x, x, 0, 12).removeO()


def series_ratio(y):
    return sum(tanh_series.coeff(x, 2 * n) * y**n for n in range(6))


full = sp.expand(4 * Xs * (Xs - Om) * series_ratio(Xs - Om)
                 - (2 * Xs - Om)**2 * series_ratio(Xs - rs * Om))
assert sp.expand(full.subs(Om, 0)) == 0          # root without motion
reduced = sp.expand(full / Om)
assert sp.diff(reduced, Om).subs({Om: 0, Xs: 0}) == -1
lead = sp.Rational(4, 3) * (1 - rs)
k_x2 = reduced.coeff(Om, 0).coeff(Xs, 2)
k_x3 = reduced.coeff(Om, 0).coeff(Xs, 3)
k_xo = reduced.coeff(Om, 1).coeff(Xs, 1)
assert sp.expand(k_x2 - lead) == 0
assert sp.expand(k_x3 + sp.Rational(16, 15) * (1 - rs)) == 0
assert sp.expand(k_xo + (3 - 4 * rs) / 3) == 0
branch = lead * Xs**2 * (1 - (27 - 20 * rs) * Xs / 15)
residual = sp.Poly(sp.expand(reduced.subs(Om, branch)), Xs)
assert all(sp.expand(residual.coeff_monomial(Xs**n)) == 0 for n in range(4))

# Rayleigh-Lamb roots against direct diagonalization, and the correction term
worst_difference = 0.0
for r_test in (0.1, 0.37, 0.6):
    iso = (1 / r_test, 1 / r_test - 2, 1 / r_test, 1.0)
    for qd_test in (0.2, 0.5, 1.0, 2.0):
        direct = plate_modes(qd_test, *iso)[0]
        difference = abs(lamb_root(qd_test, r_test) / direct - 1)
        worst_difference = max(worst_difference, difference)
    small = 0.02
    slope = (1 - lamb_root(small, r_test) / simple_law(small, r_test)) / small**2
    assert abs(slope / ((27 - 20 * r_test) / 120) - 1) < 2e-3
    # only one antisymmetric wave is soft; the next starts at pi*c_t/d
    assert abs(plate_modes(0.05, *iso)[1] / np.pi - 1) < 1e-2
assert worst_difference < 1e-6

# Germanium membrane: rough typical constants
C11, C12, C44 = 130.0, 50.0, 67.0      # GPa
density = 5.3                          # g/cm3
thickness = 50.0                       # nm
wavelength = 1000.0                    # nm
strain = 0.002                         # rough built-in tensile strain
cold_stiffening = 0.02                 # rough fractional change on cooling

# Full cubic stiffness tensor and its average over all orientations
delta = np.eye(3)
cubic = (C12 * np.einsum('ij,kl->ijkl', delta, delta)
         + C44 * (np.einsum('ik,jl->ijkl', delta, delta)
                  + np.einsum('il,jk->ijkl', delta, delta)))
for axis in range(3):
    cubic[axis, axis, axis, axis] += C11 - C12 - 2 * C44


def rotate(tensor, matrix):
    for _ in range(4):   # each pass turns the first index and moves it last
        tensor = np.tensordot(tensor, matrix, axes=([0], [1]))
    return tensor


average = np.zeros((3, 3, 3, 3))
cosines, cos_weights = leggauss(5)
angles = 2 * np.pi * np.arange(6) / 6
for cosine, weight in zip(cosines, cos_weights):
    for first in angles:
        for last in angles:
            turn = Rotation.from_euler('ZYZ', [first, np.arccos(cosine), last])
            average += weight / 72 * rotate(cubic, turn.as_matrix())
shear = (C11 - C12 + 3 * C44) / 5
longitudinal = (C11 + 2 * C12) / 3 + 4 * shear / 3
assert abs(average[0, 2, 0, 2] / shear - 1) < 1e-10
assert abs(average[0, 0, 0, 0] / longitudinal - 1) < 1e-10

c_t = np.sqrt(shear / density)         # km/s
c_l = np.sqrt(longitudinal / density)  # km/s
r = (c_t / c_l)**2
q = 2 * np.pi / wavelength             # 1/nm
qd = q * thickness
rate = 1000 * c_t / thickness          # c_t/d in 1/ns
omega_simple = simple_law(qd, r) * rate
omega_corrected = omega_simple * (1 - (27 - 20 * r) * qd**2 / 120)
omega_full = lamb_root(qd, r) * rate
assert abs(omega_corrected / omega_full - 1) < 1e-3

# Where the simple law is 5 percent too high
qd_limit = brentq(lambda s: simple_law(s, r) / lamb_root(s, r) - 1.05, 0.1, 1.5)
omega_limit = lamb_root(qd_limit, r) * rate
temperature_limit = hbar * omega_limit * 1e9 / k_boltzmann

# Anisotropy of a (001) film, from the rotated stiffness tensor
iso_direct = plate_modes(qd, longitudinal, longitudinal - 2 * shear,
                         longitudinal, shear)[0]
direction_shift, bending_modulus = {}, {}
for name, angle in (('[100]', 0.0), ('[110]', np.pi / 4)):
    turned = rotate(cubic, Rotation.from_euler('z', angle).as_matrix())
    # transverse in-plane motion must not couple to the sagittal motion
    assert abs(turned[0, 0, 0, 1]) + abs(turned[2, 2, 0, 1]) < 1e-10
    assert abs(turned[0, 2, 1, 2]) < 1e-10
    c = (turned[0, 0, 0, 0], turned[0, 0, 2, 2],
         turned[2, 2, 2, 2], turned[0, 2, 0, 2])
    bending_modulus[name] = c[0] - c[1]**2 / c[2]
    low = plate_modes(0.1, *c)[0]**2
    assert abs(low / (bending_modulus[name] * 0.1**4 / 12) - 1) < 0.01
    direction_shift[name] = plate_modes(qd, *c)[0] / iso_direct - 1
iso_modulus = 4 * shear * (1 - r)
low_iso = plate_modes(0.1, longitudinal, longitudinal - 2 * shear,
                      longitudinal, shear)[0]**2
assert abs(low_iso / (iso_modulus * 0.1**4 / 12) - 1) < 0.01

# Built-in biaxial tension of the (001) film
stress = (C11 + C12 - 2 * C12**2 / C11) * strain     # GPa


def finite_strain_energy(amplitude, e, k):
    """Mean energy density of a stretched, bent film (Green strain, d = 1)."""
    pos = (2 * np.pi / k * np.arange(16) / 16)[:, None]
    nodes, weights = leggauss(8)
    z = nodes[None, :] / 2
    w1, w2, w3 = -k * np.sin(k * pos), -k**2 * np.cos(k * pos), k**3 * np.sin(k * pos)
    poisson = C12 / C11
    f_xx = np.sqrt(1 + 2 * e) - amplitude * z * w2
    f_xz = -amplitude * w1
    f_zx = amplitude * (w1 + poisson * z**2 / 2 * w3)
    f_zz = np.sqrt(1 - 4 * poisson * e) + amplitude * poisson * z * w2
    e_xx = (f_xx**2 + f_zx**2 - 1) / 2
    e_zz = (f_xz**2 + f_zz**2 - 1) / 2
    e_xz = (f_xx * f_xz + f_zx * f_zz) / 2
    energy = (C11 * (e_xx**2 + e**2 + e_zz**2) / 2
              + C12 * (e_xx * e + e_xx * e_zz + e * e_zz) + 2 * C44 * e_xz**2)
    return np.mean(energy @ (weights / 2))


def bending_cost(e, k, amplitude):
    return (finite_strain_energy(amplitude, e, k)
            + finite_strain_energy(-amplitude, e, k)
            - 2 * finite_strain_energy(0.0, e, k)) / 2


k_test, a_test = 0.1, 0.01
tension_cost = bending_cost(strain, k_test, a_test) - bending_cost(0.0, k_test, a_test)
tension_ratio = tension_cost / (stress * k_test**2 * a_test**2 / 4)
assert abs(tension_ratio - 1) < 0.02   # neglected terms: strain and (qd)^2/12

tension_term = stress / density * (1000 * q)**2      # (rad/ns)^2
omega_tension = np.sqrt(omega_full**2 + tension_term)
qd_cross = np.sqrt(3 * stress / (density * c_t**2 * (1 - r)))
wavelength_cross = 2 * np.pi * thickness / qd_cross

print(f"largest relative gap, Lamb root vs diagonalization: {worst_difference:.1e}")
print("simple law / full equation for the germanium value of r:")
for s in (0.1, 0.3, 1.0, 2.0):
    print(f"  qd = {s:.1f}: ratio = {simple_law(s, r) / lamb_root(s, r):.4f}")
print(f"rough C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"rough density: {density:.1f} g/cm3")
print(f"averaged shear modulus: {shear:.1f} GPa")
print(f"averaged longitudinal modulus: {longitudinal:.1f} GPa")
print(f"c_t: {c_t:.3f} km/s")
print(f"c_l: {c_l:.3f} km/s")
print(f"r = (c_t/c_l)^2: {r:.4f}")
print(f"thickness d: {thickness:.0f} nm")
print(f"wavelength: {wavelength:.0f} nm")
print(f"q: {q:.6f} 1/nm")
print(f"qd: {qd:.4f}")
print(f"sqrt((1-r)/3): {np.sqrt((1 - r) / 3):.4f}")
print(f"omega, simple law: {omega_simple:.3f} rad/ns")
print(f"omega, with correction: {omega_corrected:.3f} rad/ns")
print(f"omega, full equation: {omega_full:.3f} rad/ns")
print(f"frequency, simple law: {omega_simple / (2 * np.pi):.4f} GHz")
print(f"frequency, full equation: {omega_full / (2 * np.pi):.4f} GHz")
print(f"simple law too high by: {100 * (omega_simple / omega_full - 1):.2f} %")
print(f"next antisymmetric branch starts at: {rate / 2:.1f} GHz")
print(f"simple law 5 % too high at qd: {qd_limit:.3f}")
print(f"omega there, full equation: {omega_limit:.2f} rad/ns")
print(f"hbar*omega/k_B there: {temperature_limit:.3f} K")
print(f"bending modulus, isotropic average: {iso_modulus:.1f} GPa")
for name in direction_shift:
    print(f"bending modulus along {name}: {bending_modulus[name]:.1f} GPa")
    print(f"frequency shift along {name}: {100 * direction_shift[name]:.1f} %")
print(f"rough built-in strain: {100 * strain:.1f} %")
print(f"built-in stress: {stress:.3f} GPa")
print(f"tension energy, finite strain / formula: {tension_ratio:.4f}")
print(f"omega with tension: {omega_tension:.3f} rad/ns")
print(f"frequency shift by tension: {100 * (omega_tension / omega_full - 1):.1f} %")
print(f"tension equals bending at qd: {qd_cross:.3f}")
print(f"tension equals bending at wavelength: {wavelength_cross:.0f} nm")
print(f"rough stiffening on cooling: {100 * cold_stiffening:.0f} %")
print(f"frequency shift by this stiffening alone: {100 * (np.sqrt(1 + cold_stiffening) - 1):.1f} %")
print("OK")
```

Running it gives:

```
largest relative gap, Lamb root vs diagonalization: 4.0e-10
simple law / full equation for the germanium value of r:
  qd = 0.1: ratio = 1.0016
  qd = 0.3: ratio = 1.0145
  qd = 1.0: ratio = 1.1447
  qd = 2.0: ratio = 1.4664
rough C11, C12, C44: 130, 50, 67 GPa
rough density: 5.3 g/cm3
averaged shear modulus: 56.2 GPa
averaged longitudinal modulus: 151.6 GPa
c_t: 3.256 km/s
c_l: 5.348 km/s
r = (c_t/c_l)^2: 0.3707
thickness d: 50 nm
wavelength: 1000 nm
q: 0.006283 1/nm
qd: 0.3142
sqrt((1-r)/3): 0.4580
omega, simple law: 2.944 rad/ns
omega, with correction: 2.896 rad/ns
omega, full equation: 2.898 rad/ns
frequency, simple law: 0.4685 GHz
frequency, full equation: 0.4612 GHz
simple law too high by: 1.59 %
next antisymmetric branch starts at: 32.6 GHz
simple law 5 % too high at qd: 0.566
omega there, full equation: 9.09 rad/ns
hbar*omega/k_B there: 0.069 K
bending modulus, isotropic average: 141.5 GPa
bending modulus along [100]: 110.8 GPa
frequency shift along [100]: -11.1 %
bending modulus along [110]: 137.8 GPa
frequency shift along [110]: -1.1 %
rough built-in strain: 0.2 %
built-in stress: 0.283 GPa
tension energy, finite strain / formula: 1.0050
omega with tension: 3.241 rad/ns
frequency shift by tension: 11.9 %
tension equals bending at qd: 0.155
tension equals bending at wavelength: 2027 nm
rough stiffening on cooling: 2 %
frequency shift by this stiffening alone: 1.0 %
OK
```
